# Why inert gas in an ampoule barely raises precursor partial pressure: test program

```python
"""
Result under test: inert gas of pressure p2 over a liquid precursor raises the
precursor fugacity by exp(V*dP/(R*T)), about 0.35 percent for 1 atm,
V = 100 cm3/mol, T = 350 K. In a real vapour, to first order,
    ln(rho1/rho1_pure) = (V - 2*B12)*rho2 - x2.
Symbols: V liquid molar volume; dP rise of total pressure; rho1, rho2 molar
densities of precursor and inert gas in the vapour; B12 cross second virial
coefficient; x2 mole fraction of gas dissolved in the liquid.
Independent road: numerical phase equilibrium of a van der Waals mixture.
Component 0 is the precursor, component 1 the inert gas. SI units inside.
"""
import numpy as np
from scipy.constants import R, atm, torr
from scipy.optimize import brentq, fsolve

T0 = 350.0
V0 = 100e-6
P0 = 100 * torr
P_INERT = atm
H_VAP = 38e3


def helmholtz(rho, T, a, b):
    """Helmholtz energy per volume, without terms that cancel between phases."""
    free = 1 - b @ rho
    ideal = np.sum(rho * (np.log(rho) - 1))
    return R * T * (ideal - rho.sum() * np.log(free)) - rho @ a @ rho


def chem_pot(i, rho, T, a, b):
    free = 1 - b @ rho
    return (R * T * (np.log(rho[i] / free) + rho.sum() * b[i] / free)
            - 2 * a[i] @ rho)


def pressure(rho, T, a, b):
    return R * T * rho.sum() / (1 - b @ rho) - rho @ a @ rho


def fit_precursor(V, p0):
    """Find a, b and vapour density giving liquid volume V and pressure p0 at T0."""
    def state(s):
        a1 = s * V * R * T0
        b1 = V - R * T0 / (p0 + a1 / V**2)
        a = np.diag([a1, 0.0])
        b = np.array([b1, 0.0])
        guess = p0 / (R * T0)
        rho_gas = brentq(lambda r: pressure(np.array([r, 0.0]), T0, a, b) / p0 - 1,
                         0.5 * guess, 1.5 * guess, xtol=1e-14)
        gap = (chem_pot(0, np.array([1 / V, 0.0]), T0, a, b)
               - chem_pot(0, np.array([rho_gas, 0.0]), T0, a, b)) / (R * T0)
        return gap, a1, b1, rho_gas
    s = brentq(lambda x: state(x)[0], 6.0, 30.0, xtol=1e-13)
    return state(s)[1:]


def mixture(a1, b1, a2, b2, a12):
    return np.array([[a1, a12], [a12, a2]]), np.array([b1, b2])


def equilibrium(T, rho2, a, b, V, rho_ref, soluble):
    """Return vapour and liquid densities with inert density rho2 in the vapour."""
    def phases(z):
        gas = np.array([rho_ref * np.exp(z[0]), rho2])
        dissolved = rho2 * np.exp(z[2]) if soluble else 0.0
        liquid = np.array([np.exp(z[1]) / V, dissolved])
        return gas, liquid

    def residual(z):
        gas, liquid = phases(z)
        out = [(chem_pot(0, liquid, T, a, b) - chem_pot(0, gas, T, a, b)) / (R * T),
               (pressure(liquid, T, a, b) - pressure(gas, T, a, b)) * V / (R * T)]
        if soluble:
            out.append((chem_pot(1, liquid, T, a, b)
                        - chem_pot(1, gas, T, a, b)) / (R * T))
        return out

    start = [0.0, 0.0, -2.0] if soluble else [0.0, 0.0]
    z = fsolve(residual, start, xtol=1e-13)
    assert np.max(np.abs(residual(z))) < 1e-9
    return phases(z)


# Chemical potentials and pressure must follow from the Helmholtz energy.
a_try, b_try = mixture(2.6, 89e-6, 0.14, 40e-6, 0.6)
rho_try = np.array([5000.0, 300.0])
mu_try = np.array([chem_pot(i, rho_try, T0, a_try, b_try) for i in range(2)])
for i in range(2):
    step = np.zeros(2)
    step[i] = 0.1
    slope = (helmholtz(rho_try + step, T0, a_try, b_try)
             - helmholtz(rho_try - step, T0, a_try, b_try)) / 0.2
    assert abs(slope - mu_try[i]) < 1e-5 * R * T0
p_try = mu_try @ rho_try - helmholtz(rho_try, T0, a_try, b_try)
assert abs(p_try / pressure(rho_try, T0, a_try, b_try) - 1) < 1e-9

# Poynting law alone: liquid closed to the gas, and B12 set to zero.
b2 = 40e-6
p_ten = R * T0 * np.log(1.1) / V0
closed_results = []
for V, p0, p2 in [(V0, P0, P_INERT), (V0, torr, P_INERT),
                  (2 * V0, torr, P_INERT), (V0, P0, p_ten)]:
    a1, b1, rho_pure = fit_precursor(V, p0)
    a, b = mixture(a1, b1, 0.14, b2, R * T0 * (b1 + b2) / 2)
    gas, liquid = equilibrium(T0, p2 / (R * T0), a, b, V, rho_pure, False)
    pure = np.array([rho_pure, 0.0])
    log_fug = (chem_pot(0, gas, T0, a, b) - chem_pot(0, pure, T0, a, b)) / (R * T0)
    dP = pressure(gas, T0, a, b) - p0
    # Tolerance covers compression of the liquid, largest at high pressure.
    assert abs(log_fug / (V * dP / (R * T0)) - 1) < 2e-3
    log_density = np.log(gas[0] / rho_pure)
    if p2 == P_INERT:
        # Tolerance covers the precursor's own vapour non-ideality.
        assert abs(log_density / (V * p2 / (R * T0)) - 1) < 0.02
    closed_results.append((V, p0, p2, np.expm1(log_density), np.expm1(log_fug),
                           1 - 1 / (liquid[0] * V)))

# Full first-order law: soluble gases with strong and weak attraction.
a1, b1, rho_pure = fit_precursor(V0, P0)
rho2 = P_INERT / (R * T0)
full_results = []
for a2, b2_case in [(0.14, 40e-6), (0.02, 25e-6)]:
    a12 = np.sqrt(a1 * a2)
    a, b = mixture(a1, b1, a2, b2_case, a12)
    gas, liquid = equilibrium(T0, rho2, a, b, V0, rho_pure, True)
    B12 = (b1 + b2_case) / 2 - a12 / (R * T0)
    x2 = liquid[1] / liquid.sum()
    predicted = (V0 - 2 * B12) * rho2 - x2
    found = np.log(gas[0] / rho_pure)
    # Tolerance covers the omitted B11 term, which is linear in rho2 but
    # negligible because B11*rho1 is small.
    assert abs(found / predicted - 1) < 0.03
    yP_boost = gas[0] / gas.sum() * pressure(gas, T0, a, b) / P0 - 1
    full_results.append((B12, x2, predicted, np.expm1(found), yP_boost,
                         gas[0] / gas.sum()))

# Heating law, tested on the model's own vapour pressure and heat.
a, b = mixture(a1, b1, 0.0, 0.0, 0.0)
log_p = []
for T in (T0 - 0.5, T0 + 0.5):
    gas, liquid = equilibrium(T, 0.0, a, b, V0, rho_pure, False)
    log_p.append(np.log(pressure(gas, T, a, b)))
model_slope = log_p[1] - log_p[0]
model_heat = a1 * (1 / V0 - rho_pure) + P0 * (1 / rho_pure - V0)
# Tolerance covers the ideal-vapour and small-liquid-volume approximations.
assert abs(model_slope / (model_heat / (R * T0**2)) - 1) < 0.01

# Worked example.
boost = np.expm1(V0 * P_INERT / (R * T0))
boost_total = np.expm1(V0 * (atm - P0) / (R * T0))
implicit = brentq(lambda e: np.log1p(e) - V0 * (P_INERT + P0 * e) / (R * T0),
                  0.0, 0.1, xtol=1e-15)
heat_slope = H_VAP / (R * T0**2)
warming = V0 * P_INERT * T0 / H_VAP
p_new = P0 * (1 + boost)
y_new = p_new / (p_new + P_INERT)

print("INPUTS (round values, TiCl4-like regime)")
print(f"temperature: {T0:.0f} K")
print(f"liquid molar volume: {V0*1e6:.0f} cm3/mol")
print(f"pure vapour pressure: {P0/torr:.0f} Torr")
print(f"added inert pressure: {P_INERT/torr:.0f} Torr")
print(f"heat of vaporisation: {H_VAP/1e3:.0f} kJ/mol")
print("POYNTING EFFECT, IDEAL VAPOUR")
print(f"R*T: {R*T0:.1f} J/mol")
print(f"V*p2: {V0*P_INERT:.4f} J/mol")
print(f"exponent V*p2/(R*T): {V0*P_INERT/(R*T0):.6f}")
print(f"boost, 1 atm added: {100*boost:.4f} percent")
print(f"boost, filled to 1 atm total: {100*boost_total:.4f} percent")
print(f"extra boost from implicit equation: {1e6*(implicit-boost):.2f} ppm")
print(f"new precursor partial pressure: {p_new/torr:.3f} Torr")
print(f"rise of partial pressure: {(p_new-P0)/torr:.3f} Torr")
print(f"factor if precursor followed gauge: {(P0+P_INERT)/P0:.2f}")
print(f"precursor mole fraction after filling: {y_new:.4f}")
print(f"added pressure for 10 percent boost: {p_ten/atm:.1f} atm")
print("HEATING COMPARISON")
print(f"vapour pressure slope: {100*heat_slope:.2f} percent/K")
print(f"warming equal to Poynting boost: {warming:.4f} K")
print(f"model slope, numerical: {100*model_slope:.3f} percent/K")
print(f"model slope, heating law: {100*model_heat/(R*T0**2):.3f} percent/K")
print("MODEL LIQUID CLOSED TO GAS, B12 = 0")
for V, p0, p2, dens, fug, squeeze in closed_results:
    print(f"V {V*1e6:.0f} cm3/mol, p0 {p0/torr:.0f} Torr, p2 {p2/atm:.1f} atm:")
    print(f"  density boost {100*dens:.4f}, fugacity boost {100*fug:.4f} percent")
print(f"liquid shrinkage at 1 atm: {100*closed_results[0][5]:.4f} percent")
print("MODEL WITH INTERACTING, SOLUBLE GAS AT 1 ATM")
for name, row in zip(("nitrogen-like", "weakly attracting"), full_results):
    B12, x2, predicted, found, yP_boost, y1 = row
    print(f"{name}: B12 {B12*1e6:.1f} cm3/mol")
    print(f"  vapour attraction term -2*B12*rho2: {-200*B12*rho2:.3f} percent")
    print(f"  dissolved gas mole fraction: {100*x2:.4f} percent")
    print(f"  first-order boost: {100*np.expm1(predicted):.3f} percent")
    print(f"  numerical boost of rho1*R*T: {100*found:.3f} percent")
    print(f"  numerical boost of y1*P: {100*yP_boost:.3f} percent")
    print(f"  precursor mole fraction in vapour: {y1:.4f}")
print("every check passed")
```

Output:

```
INPUTS (round values, TiCl4-like regime)
temperature: 350 K
liquid molar volume: 100 cm3/mol
pure vapour pressure: 100 Torr
added inert pressure: 760 Torr
heat of vaporisation: 38 kJ/mol
POYNTING EFFECT, IDEAL VAPOUR
R*T: 2910.1 J/mol
V*p2: 10.1325 J/mol
exponent V*p2/(R*T): 0.003482
boost, 1 atm added: 0.3488 percent
boost, filled to 1 atm total: 0.3028 percent
extra boost from implicit equation: 1.60 ppm
new precursor partial pressure: 100.349 Torr
rise of partial pressure: 0.349 Torr
factor if precursor followed gauge: 8.60
precursor mole fraction after filling: 0.1166
added pressure for 10 percent boost: 27.4 atm
HEATING COMPARISON
vapour pressure slope: 3.73 percent/K
warming equal to Poynting boost: 0.0933 K
model slope, numerical: 2.831 percent/K
model slope, heating law: 2.819 percent/K
MODEL LIQUID CLOSED TO GAS, B12 = 0
V 100 cm3/mol, p0 100 Torr, p2 1.0 atm:
  density boost 0.3507, fugacity boost 0.3488 percent
V 100 cm3/mol, p0 1 Torr, p2 1.0 atm:
  density boost 0.3482, fugacity boost 0.3487 percent
V 200 cm3/mol, p0 1 Torr, p2 1.0 atm:
  density boost 0.6977, fugacity boost 0.6986 percent
V 100 cm3/mol, p0 100 Torr, p2 27.4 atm:
  density boost 9.5510, fugacity boost 9.9321 percent
liquid shrinkage at 1 atm: 0.0057 percent
MODEL WITH INTERACTING, SOLUBLE GAS AT 1 ATM
nitrogen-like: B12 -142.3 cm3/mol
  vapour attraction term -2*B12*rho2: 0.991 percent
  dissolved gas mole fraction: 0.0700 percent
  first-order boost: 1.277 percent
  numerical boost of rho1*R*T: 1.286 percent
  numerical boost of y1*P: 1.471 percent
  precursor mole fraction in vapour: 0.1180
weakly attracting: B12 -21.2 cm3/mol
  vapour attraction term -2*B12*rho2: 0.148 percent
  dissolved gas mole fraction: 0.0203 percent
  first-order boost: 0.477 percent
  numerical boost of rho1*R*T: 0.480 percent
  numerical boost of y1*P: 0.846 percent
  precursor mole fraction in vapour: 0.1172
every check passed
```
